# Langevin diamagnetism of the hydrogen and helium atoms: a numerical check

```python
"""Langevin diamagnetism of free atoms with zero orbital angular momentum.

Result under test: E(B) = E(0) - xi*B^2/2 with xi = -(1/6) sum <r^2>
in atomic units (unit of xi: e^2 a0^2 / m_e), gauge origin at the nucleus.
Hydrogen: xi = -1/2. Helium: molar cgs susceptibility near -1.9e-6 cm^3/mol.
B: uniform field along z; r: electron-nucleus distance; zeta: orbital exponent;
s = r1 + r2, t = r1 - r2, u = r12: Hylleraas coordinates of helium.
Nuclei are fixed and relativity is left out. Spin is treated separately.
"""
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_legendre
from pyscf import gto, scf


# Hydrogen expectation values by three-dimensional quadrature
def hydrogen_mean(function):
    q, wq = np.polynomial.laguerre.laggauss(12)
    c, wc = np.polynomial.legendre.leggauss(8)
    phi = 2 * pi * np.arange(12) / 12
    r, cos_t, ph = np.meshgrid(q / 2, c, phi, indexing="ij")
    weight = (wq[:, None, None] / 2) * wc[None, :, None] * (2 * pi / 12)
    sin_t = np.sqrt(1 - cos_t**2)
    x, y, z = r * sin_t * np.cos(ph), r * sin_t * np.sin(ph), r * cos_t
    return np.sum(weight * r**2 * function(x, y, z) / pi)


r2_h = hydrogen_mean(lambda x, y, z: x**2 + y**2 + z**2)
rho2_h = hydrogen_mean(lambda x, y, z: x**2 + y**2)
xi_h = -r2_h / 6
assert abs(r2_h - 3) < 1e-10
assert abs(rho2_h - 2 * r2_h / 3) < 1e-10


# Hydrogen energy in a field, basis r^a exp(-r) Y_l0
def radial(n):
    return factorial(n) / 2 ** (n + 1)


def field_free(l, a, b):
    overlap = radial(a + b + 2)
    kinetic = 0.5 * ((a * b + l * (l + 1)) * radial(a + b)
                     - (a + b) * radial(a + b + 1) + radial(a + b + 2))
    return overlap, kinetic - radial(a + b + 1)


def sin2_element(l1, l2):
    c, w = np.polynomial.legendre.leggauss(8)
    norm = sqrt((2 * l1 + 1) * (2 * l2 + 1)) / 2
    return norm * np.sum(w * (1 - c**2) * eval_legendre(l1, c)
                         * eval_legendre(l2, c))


def hydrogen_energy(field):
    basis = [(l, l + k) for l in (0, 2) for k in range(6)]
    n = len(basis)
    S, H = np.zeros((n, n)), np.zeros((n, n))
    for i, (l1, a) in enumerate(basis):
        for j, (l2, b) in enumerate(basis):
            if l1 == l2:
                S[i, j], H[i, j] = field_free(l1, a, b)
            H[i, j] += field**2 / 8 * sin2_element(l1, l2) * radial(a + b + 4)
    scale = 1 / np.sqrt(np.diag(S))
    both = np.outer(scale, scale)
    return eigh(H * both, S * both, eigvals_only=True)[0]


def xi_from_energy(energy, field):
    e0 = energy(0.0)
    coarse = -2 * (energy(field) - e0) / field**2
    fine = -2 * (energy(field / 2) - e0) / (field / 2) ** 2
    return (4 * fine - coarse) / 3


xi_h_field = xi_from_energy(hydrogen_energy, 0.02)
assert abs(xi_h_field - xi_h) < 2e-6

# Displaced gauge origin: diamagnetic part and second-order part
shift = 1.0
dia_shifted = -hydrogen_mean(lambda x, y, z: (x - shift)**2 + y**2) / 4
powers = range(1, 6)
S_p = np.array([[field_free(1, a, b)[0] for b in powers] for a in powers])
H_p = np.array([[field_free(1, a, b)[1] for b in powers] for a in powers])
gradient = np.array([-2 / sqrt(3) * radial(a + 2) for a in powers])
response = gradient @ np.linalg.solve(H_p + 0.5 * S_p, gradient)
para_shifted = shift**2 / 2 * response
assert abs(para_shifted - shift**2 / 4) < 1e-8
assert abs(dia_shifted + para_shifted - xi_h) < 1e-8
assert abs(dia_shifted - xi_h) > 0.1


# Helium with a Hylleraas expansion s^i t^j u^k exp(-zeta*s), j even
def hylleraas(order, zeta, charge=2):
    terms = [(i, j, k) for i in range(order + 1)
             for j in range(0, order + 1, 2)
             for k in range(order + 1) if i + j + k <= order]

    def integral(a, b, c):
        n = a + b + c + 2
        return (2 / ((b + 1) * (b + c + 2)) * factorial(n)
                / (2 * zeta) ** (n + 1))

    def bracket(f, g, weight):
        return sum(x * y * w * integral(p[0] + q[0] + v[0],
                                        p[1] + q[1] + v[1],
                                        p[2] + q[2] + v[2])
                   for p, x in f.items() for q, y in g.items()
                   for v, w in weight.items())

    volume = {(2, 0, 1): 1, (0, 2, 1): -1}
    cross_su = {(1, 0, 2): 1, (1, 2, 0): -1}
    cross_tu = {(2, 1, 0): 1, (0, 1, 2): -1}
    potential = {(1, 0, 1): -4 * charge, (2, 0, 0): 1, (0, 2, 0): -1}
    size = {(4, 0, 1): 0.5, (0, 4, 1): -0.5}
    functions = []
    for i, j, k in terms:
        ds = {(i, j, k): -zeta}
        if i:
            ds[(i - 1, j, k)] = i
        dt = {(i, j - 1, k): j} if j else {}
        du = {(i, j, k - 1): k} if k else {}
        functions.append(({(i, j, k): 1}, ds, dt, du))
    n = len(terms)
    S, T, V, R = (np.zeros((n, n)) for _ in range(4))
    for a, (f, fs, ft, fu) in enumerate(functions):
        for b, (g, gs, gt, gu) in enumerate(functions):
            S[a, b] = bracket(f, g, volume)
            V[a, b] = bracket(f, g, potential)
            R[a, b] = bracket(f, g, size)
            T[a, b] = (bracket(fs, gs, volume) + bracket(ft, gt, volume)
                       + bracket(fu, gu, volume)
                       + bracket(fs, gu, cross_su) + bracket(fu, gs, cross_su)
                       + bracket(ft, gu, cross_tu) + bracket(fu, gt, cross_tu))
    scale = 1 / np.sqrt(np.diag(S))
    both = np.outer(scale, scale)
    values, vectors = eigh((T + V) * both, S * both)
    c = vectors[:, 0] * scale
    return values[0], c @ T @ c, c @ R @ c


best = minimize_scalar(lambda z: hylleraas(0, z)[0], bounds=(1.0, 2.5),
                       method="bounded", options={"xatol": 1e-9})
zeta_he = best.x
e_screen, _, r2_screen = hylleraas(0, zeta_he)
assert abs(zeta_he - 27 / 16) < 1e-5
assert abs(r2_screen - 6 / (27 / 16)**2) < 1e-4
for trial in (1.2, 2.1):
    assert abs(hylleraas(0, trial)[0]
               - (trial**2 - 4 * trial + 5 * trial / 8)) < 1e-10
e_small, _, r2_small = hylleraas(4, 1.8)
e_corr, t_corr, r2_corr = hylleraas(5, 1.8)
assert e_corr <= e_small + 1e-10
assert abs(r2_corr - r2_small) < 3e-3
assert abs(t_corr + e_corr) < 3e-3

# Helium Hartree-Fock, even-tempered Gaussians
shells = [[0, [0.07 * 2.3**k, 1.0]] for k in range(14)]
shells += [[l, [0.5 * 3.0**k, 1.0]] for l in (1, 2) for k in range(3)]
mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
second = mol.intor("int1e_rr", comp=9)
rho2_matrix = second[0] + second[4]


def helium_hf(field):
    mf = scf.RHF(mol)
    h = core + field**2 / 8 * rho2_matrix
    mf.get_hcore = lambda *args: h
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    return mf


hf = helium_hf(0.0)
e_hf = hf.e_tot
density = hf.make_rdm1()
r2_hf = np.sum(density * mol.intor("int1e_r2"))
kinetic_hf = np.sum(density * mol.intor("int1e_kin"))
xi_hf_field = xi_from_energy(lambda b: helium_hf(b).e_tot, 0.04)
assert abs(kinetic_hf + e_hf) < 1e-3
assert abs(xi_hf_field + r2_hf / 6) < 1e-5
assert e_corr < e_hf < e_screen


def lz_on_orbital(origin):
    with mol.with_common_orig(origin):
        lz = mol.intor("int1e_cg_irxp", comp=3)[2]
    return np.linalg.norm(lz @ hf.mo_coeff[:, 0])


assert lz_on_orbital((0, 0, 0)) < 1e-6
assert lz_on_orbital((1, 0, 0)) > 0.1

# Unit conversions by two sets of constants
a0 = const.physical_constants["Bohr radius"][0]
unit_xi = const.e**2 * a0**2 / const.m_e
tabulated = const.physical_constants["atomic unit of magnetizability"][0]
assert abs(unit_xi / tabulated - 1) < 1e-7
si_factor = const.mu_0 * const.N_A * unit_xi
cgs_factor = si_factor / (4 * pi) * 1e6
alpha_factor = const.N_A * const.alpha**2 * (100 * a0)**3
assert abs(cgs_factor / alpha_factor - 1) < 1e-7
xi_screen, xi_hf, xi_corr = (-v / 6 for v in (r2_screen, r2_hf, r2_corr))
assert abs(xi_corr * cgs_factor + 1.9e-6) < 0.05e-6
assert abs(xi_hf * cgs_factor + 1.9e-6) < 0.05e-6

# Spin response of hydrogen from Boltzmann weights of two levels
temperature, weak_field = 300.0, 0.1
mu_b = const.physical_constants["Bohr magneton"][0]
thermal = const.k * temperature
up = np.exp(-mu_b * weak_field / thermal)
down = np.exp(mu_b * weak_field / thermal)
spin_numeric = mu_b * (down - up) / (down + up) / weak_field
spin_response = mu_b**2 / thermal
assert abs(spin_numeric / spin_response - 1) < 1e-6

print(f"H <r^2> = {r2_h:.6f} a0^2")
print(f"H <x^2+y^2> = {rho2_h:.6f} a0^2")
print(f"H xi from <r^2> = {xi_h:.6f} a.u.")
print(f"H xi from energies in a field = {xi_h_field:.6f} a.u.")
print(f"gauge origin displacement = {shift:.1f} a0")
print(f"H displaced diamagnetic part = {dia_shifted:.6f} a.u.")
print(f"H displaced paramagnetic part = {para_shifted:.6f} a.u.")
print(f"H displaced total = {dia_shifted + para_shifted:.6f} a.u.")
print(f"Bohr radius = {a0:.6e} m")
print(f"elementary charge = {const.e:.6e} C")
print(f"electron mass = {const.m_e:.6e} kg")
print(f"Avogadro constant = {const.N_A:.6e} 1/mol")
print(f"magnetic constant mu0 = {const.mu_0:.6e} N/A^2")
print(f"fine-structure constant = {const.alpha:.6e} (no unit)")
print(f"atomic unit of xi = {unit_xi:.5e} J/T^2")
print(f"SI molar factor per a.u. = {si_factor:.5e} m^3/mol")
print(f"cgs molar factor per a.u. = {cgs_factor:.5e} cm^3/mol")
print(f"cgs factor per a0^2 of <r^2> = {-cgs_factor / 6:.5e} cm^3/mol")
print(f"H xi = {xi_h * unit_xi:.4e} J/T^2")
print(f"H molar SI = {xi_h * si_factor:.4e} m^3/mol")
print(f"H molar cgs = {xi_h * cgs_factor:.4e} cm^3/mol")
print(f"He screened exponent = {zeta_he:.4f} 1/a0")
for name, energy, r2, xi in (("screened", e_screen, r2_screen, xi_screen),
                             ("Hartree-Fock", e_hf, r2_hf, xi_hf),
                             ("Hylleraas", e_corr, r2_corr, xi_corr)):
    print(f"He {name} energy = {energy:.5f} hartree")
    print(f"He {name} sum <r^2> = {r2:.4f} a0^2")
    print(f"He {name} xi = {xi:.4f} a.u.")
    print(f"He {name} molar cgs = {xi * cgs_factor:.3e} cm^3/mol")
print(f"He Hartree-Fock xi from field energies = {xi_hf_field:.4f} a.u.")
print(f"He Hylleraas smaller basis sum <r^2> = {r2_small:.4f} a0^2")
print(f"He Hylleraas xi = {xi_corr * unit_xi:.3e} J/T^2")
print(f"He Hylleraas molar SI = {xi_corr * si_factor:.3e} m^3/mol")
print(f"temperature for H spin = {temperature:.0f} K")
print(f"H spin response = {spin_response:.3e} J/T^2")
print(f"H spin / |orbital| = {spin_response / abs(xi_h * unit_xi):.0f} (ratio)")
print("done: every assertion held")
```

Running it gives:

```
H <r^2> = 3.000000 a0^2
H <x^2+y^2> = 2.000000 a0^2
H xi from <r^2> = -0.500000 a.u.
H xi from energies in a field = -0.500000 a.u.
gauge origin displacement = 1.0 a0
H displaced diamagnetic part = -0.750000 a.u.
H displaced paramagnetic part = 0.250000 a.u.
H displaced total = -0.500000 a.u.
Bohr radius = 5.291772e-11 m
elementary charge = 1.602177e-19 C
electron mass = 9.109384e-31 kg
Avogadro constant = 6.022141e+23 1/mol
magnetic constant mu0 = 1.256637e-06 N/A^2
fine-structure constant = 7.297353e-03 (no unit)
atomic unit of xi = 7.89104e-29 J/T^2
SI molar factor per a.u. = 5.97166e-11 m^3/mol
cgs molar factor per a.u. = 4.75209e-06 cm^3/mol
cgs factor per a0^2 of <r^2> = -7.92016e-07 cm^3/mol
H xi = -3.9455e-29 J/T^2
H molar SI = -2.9858e-11 m^3/mol
H molar cgs = -2.3760e-06 cm^3/mol
He screened exponent = 1.6875 1/a0
He screened energy = -2.84766 hartree
He screened sum <r^2> = 2.1070 a0^2
He screened xi = -0.3512 a.u.
He screened molar cgs = -1.669e-06 cm^3/mol
He Hartree-Fock energy = -2.86168 hartree
He Hartree-Fock sum <r^2> = 2.3697 a0^2
He Hartree-Fock xi = -0.3949 a.u.
He Hartree-Fock molar cgs = -1.877e-06 cm^3/mol
He Hylleraas energy = -2.90372 hartree
He Hylleraas sum <r^2> = 2.3870 a0^2
He Hylleraas xi = -0.3978 a.u.
He Hylleraas molar cgs = -1.891e-06 cm^3/mol
He Hartree-Fock xi from field energies = -0.3949 a.u.
He Hylleraas smaller basis sum <r^2> = 2.3873 a0^2
He Hylleraas xi = -3.139e-29 J/T^2
He Hylleraas molar SI = -2.376e-11 m^3/mol
temperature for H spin = 300 K
H spin response = 2.076e-26 J/T^2
H spin / |orbital| = 526 (ratio)
done: every assertion held
```
